# Linear response from the time-averaged quasienergy Lagrangian in adiabatic Kohn–Sham theory: a program that tests the result

```python
"""Linear response from the time-averaged quasienergy, tested on CH4.

Result under test, in Hartree atomic units:
    <<Va;Vb>>_w = d2{L}/d eps_a(-w) d eps_b(w) = - ga^+ (E2 - w S2)^-1 gb
{L} : time average of E[P] + 2 Tr V P - 2 sum_i <phi_i| i d/dt phi_i>
P   : projector on the doubly occupied orbitals, P = U_occ U_occ^+
U   : exp(X), with X built from virtual-occupied amplitudes x(t)
E2  : 2 [[A, B], [B, A]], A = gaps + 2K, B = 2K, K = Hartree-xc kernel
S2  : 2 diag(1, -1);  g = 2 (V_ai, V_ia)
Fourier convention: f(t) = sum_k f_k exp(-i k w t).
A field E(t) along z adds V = +z E(t) for electrons; alpha = -<<z;z>>.
"""
import numpy as np
from scipy.integrate import simpson
from scipy.linalg import expm
from scipy.constants import physical_constants
from pyscf import gto, dft, ao2mo

# ---------- reference state ----------
bond = 2.06
c = bond / np.sqrt(3.0)
mol = gto.M(atom=[["C", (0, 0, 0)], ["H", (c, c, c)], ["H", (-c, -c, c)],
                  ["H", (-c, c, -c)], ["H", (c, -c, -c)]],
            unit="Bohr", basis="6-31g", verbose=0)
xc_name = "lda,vwn"
mf = dft.RKS(mol)
mf.xc = xc_name
mf.grids.level = 1
mf.conv_tol = 1e-12
mf.conv_tol_grad = 1e-7
mf.max_cycle = 100
mf.kernel()
assert mf.converged

mo = mf.mo_coeff
n = mo.shape[1]
no = mol.nelectron // 2
nv = n - no
nov = nv * no
keep = mf.grids.weights != 0
weights = mf.grids.weights[keep]
phi = np.ascontiguousarray(
    dft.numint.eval_ao(mol, mf.grids.coords[keep]) @ mo)
h = mo.T @ mf.get_hcore() @ mo
eri = ao2mo.restore(1, ao2mo.kernel(mol, mo), n)
eri_matrix = eri.reshape(n * n, n * n)
Z = mo.T @ mol.intor("int1e_r")[2] @ mo
e_nuc = mol.energy_nuc()


def density(P):
    return np.einsum("gp,gp->g", phi @ (2 * P.real), phi)


def fock_and_energy(P):
    """Kohn-Sham matrix and energy functional for a projector P."""
    D = 2 * P.real
    rho = density(P)
    exc, vxc = dft.libxc.eval_xc(xc_name, rho, spin=0, deriv=1)[:2]
    J = (eri_matrix @ D.ravel()).reshape(n, n)
    v = weights * np.ravel(vxc[0])
    F = h + J + phi.T @ (phi * v[:, None])
    E = e_nuc + np.sum(D * (h + J / 2)) + (weights * rho) @ np.ravel(exc)
    return F, E


P0 = np.diag((np.arange(n) < no).astype(float))
F0, E0 = fock_and_energy(P0)
assert abs(E0 - mf.e_tot) < 1e-6
assert np.abs(F0[no:, :no]).max() < 1e-5

# ---------- response matrices from the derived formulas ----------
eps = np.diag(F0)
gap = (eps[no:, None] - eps[None, :no]).ravel()
pair = (phi[:, no:, None] * phi[:, None, :no]).reshape(-1, nov)
fxc = np.ravel(dft.libxc.eval_xc(xc_name, density(P0), spin=0,
                                 deriv=2)[2][0])
K = eri[no:, :no, no:, :no].reshape(nov, nov)
K = K + pair.T @ (pair * (weights * fxc)[:, None])
A, B = np.diag(gap) + 2 * K, 2 * K
E2 = 2 * np.block([[A, B], [B, A]])
S2 = 2 * np.diag(np.r_[np.ones(nov), -np.ones(nov)])
lowest_curvature = np.linalg.eigvalsh(E2)[0]
assert lowest_curvature > 0


def g_vector(V):
    return 2 * np.concatenate([V[no:, :no].ravel(), V[:no, no:].T.ravel()])


def response(Va, Vb, w):
    return -g_vector(Va).conj() @ np.linalg.solve(E2 - w * S2, g_vector(Vb))


# ---------- full nonlinear quasienergy, from its definition ----------
def quasienergy(x, V, w):
    """x[m], V[m] on equal time steps of one period 2 pi / w.
    Returns {L}, its moving-frame gradient at each time, and <z>(t)."""
    M = len(x)
    X = np.zeros((M, n, n), complex)
    X[:, no:, :no] = x
    X[:, :no, no:] = -x.conj().transpose(0, 2, 1)
    U = np.array([expm(m) for m in X])
    k = np.fft.fftfreq(M, 1.0 / M)[:, None, None]
    dU = np.fft.fft(-1j * w * k * np.fft.ifft(U, axis=0), axis=0)
    L, grad, z_mean = 0.0, np.zeros((M, nv, no), complex), np.zeros(M)
    for m in range(M):
        P = U[m][:, :no] @ U[m][:, :no].conj().T
        F, E = fock_and_energy(P)
        T = U[m].conj().T @ dU[m]
        L += (E + 2 * np.trace(V[m] @ P)
              - 2j * np.trace(T[:no, :no])).real / M
        frame = U[m].conj().T @ (F + V[m]) @ U[m] - 1j * T
        grad[m] = 2 * frame[no:, :no]
        z_mean[m] = 2 * np.trace(Z @ P).real
    return L, grad, z_mean


# Test: curvature of {L} along a random periodic path.
rng = np.random.default_rng(7)
w_path, M_path = 1.0, 15
harmonics = np.arange(-2, 3)
coef = rng.normal(size=(5, nv, no)) + 1j * rng.normal(size=(5, nv, no))
coef *= (3 + harmonics)[:, None, None]
coef /= np.linalg.norm(coef)
angle = 2 * np.pi * np.arange(M_path) / M_path
path = np.einsum("mk,kai->mai",
                 np.exp(-1j * np.outer(angle, harmonics)), coef)
no_field = np.zeros((M_path, n, n))
L_rest = quasienergy(0 * path, no_field, w_path)[0]


def curvature(s):
    plus = quasienergy(s * path, no_field, w_path)[0]
    minus = quasienergy(-s * path, no_field, w_path)[0]
    return (plus + minus - 2 * L_rest) / s**2


curv_numeric = (4 * curvature(0.01) - curvature(0.02)) / 3
curv_E2 = curv_S2 = 0.0
for j, k in enumerate(harmonics):
    zk = np.concatenate([coef[j].ravel(), coef[4 - j].conj().ravel()])
    curv_E2 += (zk.conj() @ E2 @ zk).real
    curv_S2 -= k * w_path * (zk.conj() @ S2 @ zk).real
assert abs(curv_S2) > 0.01 * abs(curv_E2)
assert abs(curv_numeric - curv_E2 - curv_S2) < 1e-5 * abs(curv_E2)

# ---------- nonlinear periodic states in a finite field ----------
omega, M = 0.1, 7
theta = 2 * np.pi * np.arange(M) / M
k_list = np.fft.fftfreq(M, 1.0 / M)
steppers = [np.linalg.inv(E2 - k * omega * S2) for k in k_list]


def stationary(V):
    """Iterate until the nonlinear periodic equations hold. The linear
    matrices only steer the steps; they do not define the solution."""
    x = np.zeros((M, nv, no), complex)
    for _ in range(60):
        L, grad, z_mean = quasienergy(x, V, omega)
        if np.abs(grad).max() < 1e-9:
            return L, z_mean
        r = np.fft.ifft(grad.reshape(M, nov), axis=0)
        rc = np.fft.ifft(grad.conj().reshape(M, nov), axis=0)
        step = np.array([(steppers[k] @ np.r_[r[k], rc[k]])[:nov]
                         for k in range(M)])
        x = x - np.fft.fft(step, axis=0).reshape(M, nv, no)
    raise AssertionError("periodic state not converged")


def wave(shape, V):
    return shape[:, None, None] * V[None]


alpha_0 = -response(Z, Z, 0.0)
alpha_w = -response(Z, Z, omega)
alpha_2w = -response(Z, Z, 2 * omega)
field = 0.001
L_field = stationary(wave(field * np.cos(theta), Z))[0]
alpha_from_L = -4 * (L_field - E0) / field**2
assert abs(alpha_from_L / alpha_w - 1) < 2e-4

# Mixed response with an imaginary Hermitian operator W.
W = 1j * (F0 @ Z - Z @ F0)
L_plus = stationary(wave(field * np.cos(theta), Z)
                    + wave(field * np.sin(theta), W))[0]
L_minus = stationary(wave(field * np.cos(theta), Z)
                     - wave(field * np.sin(theta), W))[0]
mixed_from_L = -(L_plus - L_minus) / field**2
mixed = response(Z, W, omega)
mixed_swapped = response(W, Z, -omega)
assert abs(mixed.real) < 1e-8
assert abs(mixed_from_L / mixed.imag - 1) < 5e-4
assert abs(mixed - mixed_swapped) < 1e-8

# Hellmann-Feynman relation where the response is no longer linear.
strong, dh = 0.02, 0.0005
slope = (stationary(wave((strong + dh) * np.cos(theta), Z))[0]
         - stationary(wave((strong - dh) * np.cos(theta), Z))[0]) / (2 * dh)
z_strong = stationary(wave(strong * np.cos(theta), Z))[1]
hf_average = np.mean(np.cos(theta) * z_strong)
linear_slope = -0.5 * alpha_w * strong
assert abs(slope / hf_average - 1) < 1e-5
assert abs(hf_average - linear_slope) > 10 * abs(slope - hf_average)

# ---------- poles and spectral form ----------
root = np.sqrt(gap)
squares, modes = np.linalg.eigh(root[:, None] * (A + B) * root[None, :])
poles = np.sqrt(squares)
strength = 4 * (modes.T @ (root * Z[no:, :no].ravel()))**2
pencil = np.linalg.eigvals(np.linalg.solve(S2, E2))
assert np.abs(pencil.imag).max() < 1e-5
pencil = np.sort(pencil.real)
assert np.allclose(pencil[nov:], poles, atol=1e-5)
assert np.allclose(-pencil[:nov][::-1], poles, atol=1e-5)
assert 3 * omega < poles[0]


def alpha_spectral(w):
    w = np.atleast_1d(w)
    return (strength / (poles**2 - w[:, None]**2)).sum(axis=1)


assert abs(alpha_spectral(omega)[0] - alpha_w) < 1e-7
bright = poles[strength > 0.01][0]
bright_strength = strength[np.abs(poles - bright) < 1e-4].sum()

# ---------- real-time propagation after a weak kick ----------
kick, dt, steps = 0.001, 0.05, 1600


def advance(C, F, tau):
    e, v = np.linalg.eigh(F)
    return v @ (np.exp(-1j * e * tau)[:, None] * (v.T @ C))


C = expm(-1j * kick * Z)[:, :no]
z_rest = 2 * np.trace(Z @ P0)
signal = np.zeros(steps + 1)
F_mid = F0
for step in range(steps + 1):
    signal[step] = -(2 * np.sum(C.conj() * (Z @ C)).real - z_rest) / kick
    C_mid = advance(C, F_mid, dt / 2)
    F_mid = fock_and_energy(C_mid @ C_mid.conj().T)[0]
    C = advance(C, F_mid, dt)

times = dt * np.arange(steps + 1)
w_probe, eta = 0.5, 0.15
kernel = signal * np.exp(1j * (w_probe + 1j * eta) * times)
alpha_time = simpson(kernel.real, x=times) + 1j * simpson(kernel.imag, x=times)
alpha_resolvent = -response(Z, Z, w_probe + 1j * eta)
assert abs(alpha_time - alpha_resolvent) < 2e-3 * abs(alpha_resolvent)

# Impulse response from a contour above (+) or below (-) the poles.
dw = 0.02
w_line = dw * np.arange(-20000, 20001)


def impulse(t, shift):
    w = w_line + 1j * shift
    return (alpha_spectral(w) * np.exp(-1j * w * t)).sum().real * dw / (2 * np.pi)


t_probe = 2.0
after_up, before_up = impulse(t_probe, eta), impulse(-t_probe, eta)
after_down, before_down = impulse(t_probe, -eta), impulse(-t_probe, -eta)
signal_probe = signal[int(round(t_probe / dt))]
assert abs(after_up - signal_probe) < 2e-3 * abs(signal_probe)
assert abs(before_up) < 1e-4 and abs(after_down) < 1e-4
assert abs(before_down - after_up) < 1e-3

# ---------- output ----------
angstrom3 = (physical_constants["Bohr radius"][0] * 1e10)**3
ev = physical_constants["Hartree energy in eV"][0]
print(f"C-H distance: {bond:.2f} bohr")
print(f"basis functions, occupied, virtual: {n}, {no}, {nv}")
print(f"dimension of E2: {2 * nov}")
print(f"LDA ground-state energy: {E0:.6f} hartree")
print(f"smallest orbital gap: {gap.min():.5f} hartree")
print(f"lowest eigenvalue of E2: {lowest_curvature:.5f} hartree")
print("-- curvature of {L} along a random periodic path --")
print(f"base frequency of path: {w_path:.1f} hartree")
print(f"numerical, nonlinear {{L}}: {curv_numeric:.6f} hartree")
print(f"E2 part: {curv_E2:.6f} hartree")
print(f"-w S2 part: {curv_S2:.6f} hartree")
print(f"sum of both parts: {curv_E2 + curv_S2:.6f} hartree")
print("-- polarizability from E2 - w S2 --")
print(f"alpha(0): {alpha_0:.5f} bohr^3")
print(f"alpha({omega:.1f} hartree): {alpha_w:.5f} bohr^3")
print(f"alpha({2 * omega:.1f} hartree): {alpha_2w:.5f} bohr^3")
print(f"alpha(0) converted: {alpha_0 * angstrom3:.4f} angstrom^3")
print(f"alpha({omega:.1f}) converted: {alpha_w * angstrom3:.4f} angstrom^3")
print("-- stationary nonlinear quasienergy, w = 0.1 hartree --")
print(f"field amplitude: {field:.3f} a.u.")
print(f"shift of {{L}}: {(L_field - E0) * 1e6:.5f} microhartree")
print(f"alpha from shift: {alpha_from_L:.5f} bohr^3")
print(f"Im <<z;W>>_w from {{L}}: {mixed_from_L:.6f} a.u.")
print(f"Im <<z;W>>_w from matrices: {mixed.imag:.6f} a.u.")
print(f"Im <<W;z>>_-w from matrices: {mixed_swapped.imag:.6f} a.u.")
print(f"strong field amplitude: {strong:.3f} a.u.")
print(f"d{{L}}/dE by differences: {slope:.8f} a.u.")
print(f"average of cos(wt) <z>(t): {hf_average:.8f} a.u.")
print(f"linear estimate -alpha E/2: {linear_slope:.8f} a.u.")
print("-- poles --")
print(f"lowest pole: {poles[0]:.5f} hartree")
print(f"lowest dipole-allowed pole: {bright:.5f} hartree")
print(f"the same, converted: {bright * ev:.3f} eV")
print(f"its strength f along z: {bright_strength:.5f}")
print(f"sum of all strengths along z: {strength.sum():.4f}")
print("-- causality: weak kick at t = 0 --")
print(f"kick strength: {kick:.3f} a.u.")
print(f"time step, total time: {dt:.2f}, {dt * steps:.0f} a.u.")
print(f"complex frequency: {w_probe:.2f} + {eta:.2f}i hartree")
print(f"alpha from propagation: {alpha_time:.4f} bohr^3")
print(f"alpha from matrices: {alpha_resolvent:.4f} bohr^3")
print(f"probe time: {t_probe:.1f} a.u.")
print(f"propagated dipole/kick at +t: {signal_probe:.5f} a.u.")
print(f"contour above poles, +t: {after_up:.5f} a.u.")
print(f"contour above poles, -t: {abs(before_up):.5f} a.u. (magnitude)")
print(f"contour below poles, +t: {abs(after_down):.5f} a.u. (magnitude)")
print(f"contour below poles, -t: {before_down:.5f} a.u.")
print("tests ok")
```

Printed output:

```
C-H distance: 2.06 bohr
basis functions, occupied, virtual: 17, 5, 12
dimension of E2: 120
LDA ground-state energy: -40.089697 hartree
smallest orbital gap: 0.43581 hartree
lowest eigenvalue of E2: 0.87163 hartree
-- curvature of {L} along a random periodic path --
base frequency of path: 1.0 hartree
numerical, nonlinear {L}: 8.452303 hartree
E2 part: 12.820731 hartree
-w S2 part: -4.368428 hartree
sum of both parts: 8.452303 hartree
-- polarizability from E2 - w S2 --
alpha(0): 12.24817 bohr^3
alpha(0.1 hartree): 12.66885 bohr^3
alpha(0.2 hartree): 14.15062 bohr^3
alpha(0) converted: 1.8150 angstrom^3
alpha(0.1) converted: 1.8773 angstrom^3
-- stationary nonlinear quasienergy, w = 0.1 hartree --
field amplitude: 0.001 a.u.
shift of {L}: -3.16721 microhartree
alpha from shift: 12.66885 bohr^3
Im <<z;W>>_w from {L}: -1.266884 a.u.
Im <<z;W>>_w from matrices: -1.266885 a.u.
Im <<W;z>>_-w from matrices: -1.266885 a.u.
strong field amplitude: 0.020 a.u.
d{L}/dE by differences: -0.12669127 a.u.
average of cos(wt) <z>(t): -0.12669126 a.u.
linear estimate -alpha E/2: -0.12668845 a.u.
-- poles --
lowest pole: 0.45054 hartree
lowest dipole-allowed pole: 0.45054 hartree
the same, converted: 12.260 eV
its strength f along z: 0.38853
sum of all strengths along z: 5.3990
-- causality: weak kick at t = 0 --
kick strength: 0.001 a.u.
time step, total time: 0.05, 80 a.u.
complex frequency: 0.50 + 0.15i hartree
alpha from propagation: 7.8948+17.0644j bohr^3
alpha from matrices: 7.8950+17.0645j bohr^3
probe time: 2.0 a.u.
propagated dipole/kick at +t: 6.16746 a.u.
contour above poles, +t: 6.16753 a.u.
contour above poles, -t: 0.00000 a.u. (magnitude)
contour below poles, +t: 0.00000 a.u. (magnitude)
contour below poles, -t: 6.16753 a.u.
tests ok
```
